# Photofragment anisotropy: axial recoil and loss by rotation of the parent: verification in Python

```python
"""Photofragment anisotropy: prompt axial recoil and rotation of the parent.

Result under test: I(theta) is proportional to 1 + beta P2(cos theta), with
    prompt recoil:      beta = 2 P2(cos chi)
    rotating diatomic:  beta = 2 P2(cos chi) (1 + x^2)/(1 + 4 x^2), x = w tau
so a long lifetime divides beta by four (large J, all branches summed).
chi: angle between transition dipole and bond; theta: angle between light
polarization and recoil; w: angular speed; tau: mean lifetime.
Quantum rotor: J initial level, Jp excited level, q = 0 for a parallel and
q = 1 for a perpendicular transition, B rotational constant.
Hartree atomic units throughout.
"""
import numpy as np
from scipy.constants import physical_constants


def p2(c):
    return 1.5 * c**2 - 0.5


# ---------- classical orientation averages, in the frame of the molecule ----
# An isotropic sample is equivalent to a polarization vector spread uniformly
# over the sphere of the frame frozen at the instant of absorption.
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(8)
azimuths = 2 * np.pi * np.arange(8) / 8
sin_nodes = np.sqrt(1 - cos_nodes**2)
polarization = np.array([[s * np.cos(a), s * np.sin(a), c]
                         for c, s in zip(cos_nodes, sin_nodes)
                         for a in azimuths])
sphere_weights = np.repeat(cos_weights, 8) / 16


def dipole_vector(chi, azimuth):
    return np.array([np.sin(chi) * np.cos(azimuth),
                     np.sin(chi) * np.sin(azimuth), np.cos(chi)])


def beta_from_average(dipole, recoil):
    """beta = 5 <P2> with absorption weight; recoil has shape (..., 3)."""
    absorb = sphere_weights * (polarization @ dipole)**2
    return 5 * (p2(recoil @ polarization.T) @ absorb) / absorb.sum()


bond = np.array([0.0, 0.0, 1.0])
chi_degrees = [0.0, 30.0, np.degrees(np.arccos(1 / np.sqrt(3))), 70.0, 90.0]
for degrees in chi_degrees:
    chi = np.radians(degrees)
    beta_formula = 2 * p2(np.cos(chi))
    assert abs(beta_from_average(dipole_vector(chi, 0.4), bond)
               - beta_formula) < 1e-12
    # whole angular distribution, point by point in theta
    absorb = 3 * (polarization @ dipole_vector(chi, 0.4))**2
    profile = absorb.reshape(8, 8).mean(axis=1)
    assert np.allclose(profile, 1 + beta_formula * p2(cos_nodes), atol=1e-12)

# exponential decay: time in units of tau, cut at 40 tau
raw_nodes, raw_weights = np.polynomial.legendre.leggauss(1000)
decay_times = 20 * (raw_nodes + 1)
decay_weights = 20 * raw_weights * np.exp(-decay_times)


def classical_beta(chi, azimuth, x):
    """Lifetime average; J lies along the x axis, the bond starts along z."""
    angle = x * decay_times
    recoil = np.stack([0 * angle, -np.sin(angle), np.cos(angle)], axis=1)
    return decay_weights @ beta_from_average(dipole_vector(chi, azimuth),
                                             recoil)


def rotation_factor(x):
    return (1 + x**2) / (1 + 4 * x**2)


for x in (0.3, 1.0, 3.0, 10.0):
    for degrees in chi_degrees:
        chi = np.radians(degrees)
        averaged = np.mean([classical_beta(chi, a, x) for a in azimuths])
        assert abs(averaged - 2 * p2(np.cos(chi)) * rotation_factor(x)) < 1e-9
    along_j = classical_beta(np.pi / 2, 0.0, x)
    in_plane = classical_beta(np.pi / 2, np.pi / 2, x)
    assert abs(along_j + 1) < 1e-9
    assert abs(in_plane - (0.5 - 1.5 / (1 + 4 * x**2))) < 1e-9


# ---------- quantum rotor, from rotation matrices on a grid ----------------
grid, grid_weights = np.polynomial.legendre.leggauss(64)
grid_angles = np.arccos(grid)


def wigner_d(j):
    """d^j_{M K}(theta) on the grid; index of M or K is j - M or j - K."""
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1.0)), 1)
    j_y = (raising - raising.T) / 2j
    values, vectors = np.linalg.eigh(j_y)
    phases = np.exp(-1j * np.outer(grid_angles, values))
    return np.einsum('ak,gk,bk->gab', vectors, phases, vectors.conj()).real


def excite(j, q):
    """Parts of dipole times initial state, for each Jp: array [M, grid]."""
    initial = np.sqrt((2 * j + 1) / 2) * wigner_d(j)[:, :, j].T
    dipole = wigner_d(1)[:, 1, 1 - q]
    target = initial * dipole
    parts = {}
    for jp in range(max(abs(j - 1), q), j + 2):
        states = np.sqrt((2 * jp + 1) / 2) * wigner_d(jp)[:, :, jp - q].T
        part = np.zeros_like(target)
        for m in range(-min(j, jp), min(j, jp) + 1):
            state = states[jp - m]
            amplitude = np.sum(grid_weights * state * target[j - m])
            part[j - m] = amplitude * state
        if np.sum(part**2 @ grid_weights) > 1e-12:
            parts[jp] = part
    assert np.allclose(sum(parts.values()), target, atol=1e-10)
    return parts


def line_data(j, q):
    """For each Jp: (relative strength, beta of the resolved line)."""
    parts = excite(j, q)
    sizes = {jp: np.sum(p**2 @ grid_weights) for jp, p in parts.items()}
    total = sum(sizes.values())
    return {jp: (sizes[jp] / total,
                 5 * np.sum(p**2 @ (grid_weights * p2(grid))) / sizes[jp])
            for jp, p in parts.items()}


def beta_limit(j):
    return 0.5 * (1 + 3 / (2 * j + 1)**2)


for j in (0, 1, 3, 5, 10, 20):
    alignment = {j + 1: (j + 2) / (2 * j + 1), j: -1.0,
                 j - 1: (j - 1) / (2 * j + 1)}
    for q in (0, 1):
        lines = line_data(j, q)
        for jp, (strength, beta_line) in lines.items():
            body = 1.0 if q == 0 else 1 - 3 / (jp * (jp + 1))
            assert abs(beta_line - alignment[jp] * body) < 1e-9
            if q == 0:
                expected = (j + 1 if jp > j else j) / (2 * j + 1)
                assert abs(strength - expected) < 1e-10
        branch_sum = sum(s * b for s, b in lines.values())
        if q == 0:
            assert abs(branch_sum - beta_limit(j)) < 1e-9
        elif j >= 5:
            # the sum must approach -1/4 with an error of order 1/J^2
            assert abs(branch_sum + 0.25) < 6 / (2 * j + 1)**2

# ---------- worked example -------------------------------------------------
reduced_mass = 15000.0
bond_length = 3.0
j_initial = 20
B = 1 / (2 * reduced_mass * bond_length**2)
speed = 2 * B * (j_initial + 0.5)
period = 2 * np.pi / speed
picosecond = 1e-12 / physical_constants['atomic unit of time'][0]
packet_parts = excite(j_initial, 0)


def packet_density(times):
    """Bond-angle density summed over M, array [time, grid]."""
    packet = sum(np.exp(-1j * B * jp * (jp + 1) * times)[:, None, None] * p
                 for jp, p in packet_parts.items())
    density = np.sum(np.abs(packet)**2, axis=1)
    return density / (density @ grid_weights)[:, None]


def packet_beta(times):
    return 5 * packet_density(times) @ (grid_weights * p2(grid))


limit = beta_limit(j_initial)
sample_times = np.array([0.0, 0.13, 0.25, 0.5, 0.77]) * period
sample_beta = packet_beta(sample_times)
assert np.allclose(sample_beta, limit + (2 - limit)
                   * np.cos(2 * speed * sample_times), atol=1e-9)
assert np.allclose(packet_density(sample_times),
                   (1 + sample_beta[:, None] * p2(grid)) / 2, atol=1e-9)

print("MODEL DIATOMIC, PARALLEL TRANSITION")
print(f"reduced mass = {reduced_mass:.0f} electron masses")
print(f"bond length = {bond_length:.1f} bohr")
print(f"initial J = {j_initial}")
print(f"rotational constant B = {B:.4e} hartree")
print(f"angular speed w = {speed:.4e} a.u.")
print(f"rotation period = {period:.0f} a.u. = {period/picosecond:.3f} ps")
print("beta at chosen delays (fraction of period: wavepacket value)")
for time, value in zip(sample_times, sample_beta):
    print(f"  {time/period:.2f}: {value:.4f}")
print("lifetime (a.u.), w tau, beta wavepacket, beta classical")
for lifetime in (1e3, 3e3, 1e4, 3e4, 1e5):
    x = speed * lifetime
    quantum = decay_weights @ packet_beta(lifetime * decay_times)
    assert abs(quantum - (limit + (2 - limit) / (1 + 4 * x**2))) < 1e-8
    classical = 2 * rotation_factor(x)
    assert abs(quantum - classical) < 2 / (2 * j_initial + 1)**2
    print(f"  {lifetime:.0f}  {x:.4f}  {quantum:.4f}  {classical:.4f}")
print(f"long-lifetime beta, quantum, J = {j_initial}: {limit:.5f}")
print(f"long-lifetime beta, quantum, J = 0: {beta_limit(0):.5f}")
print(f"long-lifetime beta, quantum, J = 1: {beta_limit(1):.5f}")

half_x = 1 / np.sqrt(2)
half_lifetime = half_x / speed
assert abs(classical_beta(0.0, 0.0, half_x) - 1) < 1e-9
print(f"classical beta = 1 at w tau = {half_x:.4f}")
print(f"  that lifetime = {half_lifetime:.0f} a.u."
      f" = {half_lifetime/picosecond:.4f} ps")

print("chi (degrees), prompt beta, long-lifetime classical beta")
for degrees in chi_degrees:
    prompt = 2 * p2(np.cos(np.radians(degrees)))
    print(f"  {degrees:.2f}  {prompt + 0.0:.4f}  {prompt / 4 + 0.0:.4f}")

print(f"RESOLVED LINES FROM J = {j_initial}: branch, strength, beta")
for q, name in ((0, "parallel"), (1, "perpendicular")):
    lines = line_data(j_initial, q)
    for jp, (strength, beta_line) in sorted(lines.items()):
        branch = "PQR"[jp - j_initial + 1]
        print(f"  {name} {branch}: {strength:.4f}  {beta_line:.4f}")
    branch_sum = sum(s * b for s, b in lines.values())
    print(f"  {name} sum over branches: beta = {branch_sum:.4f}")

print("no test failed")
```

It prints:

```
MODEL DIATOMIC, PARALLEL TRANSITION
reduced mass = 15000 electron masses
bond length = 3.0 bohr
initial J = 20
rotational constant B = 3.7037e-06 hartree
angular speed w = 1.5185e-04 a.u.
rotation period = 41377 a.u. = 1.001 ps
beta at chosen delays (fraction of period: wavepacket value)
  0.00: 2.0000
  0.13: 0.4068
  0.25: -0.9982
  0.50: 2.0000
  0.77: -0.9511
lifetime (a.u.), w tau, beta wavepacket, beta classical
  1000  0.1519  1.8734  1.8733
  3000  0.4556  1.3200  1.3196
  10000  1.5185  0.6475  0.6467
  30000  4.5556  0.5187  0.5179
  100000  15.1852  0.5025  0.5016
long-lifetime beta, quantum, J = 20: 0.50089
long-lifetime beta, quantum, J = 0: 2.00000
long-lifetime beta, quantum, J = 1: 0.66667
classical beta = 1 at w tau = 0.7071
  that lifetime = 4657 a.u. = 0.1126 ps
chi (degrees), prompt beta, long-lifetime classical beta
  0.00  2.0000  0.5000
  30.00  1.2500  0.3125
  54.74  0.0000  0.0000
  70.00  -0.6491  -0.1623
  90.00  -1.0000  -0.2500
RESOLVED LINES FROM J = 20: branch, strength, beta
  parallel P: 0.4878  0.4634
  parallel R: 0.5122  0.5366
  parallel sum over branches: beta = 0.5009
  perpendicular P: 0.2317  0.4598
  perpendicular Q: 0.5000  -0.9929
  perpendicular R: 0.2683  0.5331
  perpendicular sum over branches: beta = -0.2469
no test failed
```
